# Thomas-Fermi theory at large Z: total energies versus ionisation and bonding: a numerical check

```python
# Result under test: Thomas-Fermi (TF) theory is exact for large Z only in the
# RELATIVE total energy, E/E_TF -> 1.  First ionisation energies and interaction
# energies of atoms stay of order Z^0 in TF theory, without shells or bonds.
# Hartree atomic units.  Z: nuclear charge, N: electrons, k = Z-N, q = k/Z,
# r = b x with b = B_HAT Z^(-1/3); phi: TF screening function, x0: ion edge,
# c = q x0^3, c_star: its weak-ion limit; Eh: hartree.
import numpy as np
from scipy import constants, sparse
from scipy.integrate import solve_ivp, quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.sparse.linalg import spsolve
from scipy.special import roots_jacobi, eval_legendre
from pyscf import gto, dft

PI = np.pi
EV = constants.value('Hartree energy in eV')
B_HAT = 0.5 * (3 * PI / 4) ** (2 / 3)
KAPPA = 2 ** 1.5 / (3 * PI ** 2)      # density = KAPPA * potential^(3/2)

# ---------- TF ions: universal weak-ion limit and the whole ion family ----------
p_grow = (7 + np.sqrt(73)) / 2
p_decay = (7 - np.sqrt(73)) / 2


def edge(x, y):
    return y[0]


edge.terminal = True
edge.direction = -1
xs = 0.2
start = [144 * xs ** -3 * (1 - xs ** p_grow),
         144 * (-3 * xs ** -4 - (p_grow - 3) * xs ** (p_grow - 4))]
weak = solve_ivp(lambda x, y: [y[1], max(y[0], 0) ** 1.5 / np.sqrt(x)],
                 (xs, 10), start, method='DOP853', rtol=1e-12, atol=1e-12,
                 events=edge)
x_edge = weak.t_events[0][0]
c_star = -x_edge ** 4 * weak.y_events[0][0][1]


def ion(c, dense=False):
    """Integrate inward from the ion edge in u = sqrt(x/x0)."""
    s = solve_ivp(lambda u, y: [2 * u * y[1], 2 * max(y[0], 0) ** 1.5],
                  (1, 0), [0, -c], method='DOP853', rtol=1e-11, atol=1e-13,
                  dense_output=dense)
    assert s.success
    g0, slope0 = s.y[:, -1]
    x0 = g0 ** (1 / 3)
    return c / g0, x0, slope0 / x0 ** 4, s.sol


eps = np.geomspace(1e-4, 0.98, 60)    # eps = 1 - c/c_star
family = [ion(c_star * (1 - e)) for e in eps]
q_tab = np.array([f[0] for f in family])
x0_tab = np.array([f[1] for f in family])
assert np.all(np.diff(q_tab) > 0)
approach = np.log(eps[3] / eps[0]) / np.log(x0_tab[3] / x0_tab[0])
assert abs(approach - p_decay) < 0.005
eps_of_q = CubicSpline(np.log(q_tab), np.log(eps))

q_n, x0_n, slope_n, sol_n = ion(c_star * (1 - eps[0]), True)
e0 = -(3 / 7) * slope_n / B_HAT       # neutral limit: E_TF = -e0 Z^(7/3)


def phi(x):
    x = np.asarray(x, float)
    values = sol_n(np.sqrt(x.ravel() / x0_n))[0] / x0_n ** 3
    return values.reshape(x.shape)


# neutral atom: kinetic energy by quadrature must equal -E (virial theorem)
hv = 30 / 60000
v = (np.arange(60000) + 0.5) * hv
kinetic = 0.6 / B_HAT * np.sum(2 * phi(v ** 2) ** 2.5) * hv
assert abs(kinetic / e0 - 1) < 1e-6
xx = np.geomspace(0.01, 1000, 400)
assert np.all(phi(xx) * xx ** 3 < 144)

gl_x, gl_w = np.polynomial.legendre.leggauss(40)


def tf_ionisation(Z, k):
    """Integral of minus the chemical potential over the removed charge."""
    y = (gl_x + 1) / 2
    c = c_star * (1 - np.exp(eps_of_q(np.log(k / Z * y ** (3 / 7)))))
    return 3 / 7 * k ** (7 / 3) / B_HAT * np.sum(gl_w / 2 * c ** (-1 / 3))


# one ion of charge 1: energy functional from its definition
q_i, x0_i, slope_i, sol_i = ion(0.5 * c_star, True)
Zi = 1 / q_i
hu = 1 / 20000
u = (np.arange(20000) + 0.5) * hu
scale = B_HAT * Zi ** (-1 / 3) * x0_i
r_i = scale * u ** 2
dens = (2 * Zi * np.maximum(sol_i(u)[0], 0) / x0_i ** 3 / r_i) ** 1.5 / (3 * PI ** 2)
shell = 4 * PI * r_i ** 2 * dens * scale * 2 * u * hu
inside = np.cumsum(shell) - shell / 2
E_def = np.sum(shell * (0.3 * (3 * PI ** 2 * dens) ** (2 / 3)
                        + (inside - Zi) / r_i))
E_formula = 3 / 7 * Zi ** (7 / 3) / B_HAT * (slope_i + q_i ** 2 / x0_i)
assert abs(shell.sum() - (Zi - 1)) < 1e-5 * Zi
assert abs(E_def / E_formula - 1) < 2e-6
I_direct = E_formula + e0 * Zi ** (7 / 3)
assert abs(I_direct / tf_ionisation(Zi, 1) - 1) < 2e-4

I_limit = 3 / 7 / (B_HAT * c_star ** (1 / 3))
Z_list = [10, 100, 1e3, 1e6, 1e9]
I_list = [tf_ionisation(z, 1) for z in Z_list]
assert np.all(np.diff(I_list) < 0) and I_limit < I_list[-1] < 1.05 * I_limit

# ---------- source of the Z^2/2 error: independent electrons in -1/r ----------
M = 20
N_shells = sum(2 * n ** 2 for n in range(1, M + 1))
E_shells = sum(2 * n ** 2 * (-0.5 / n ** 2) for n in range(1, M + 1))
r0 = (18 * N_shells ** 2) ** (1 / 3)


def coulomb(t, what):
    r = r0 * t * t
    n = (2 * (1 / r - 1 / r0)) ** 1.5 / (3 * PI ** 2)
    e = 0.3 * (3 * PI ** 2 * n) ** (2 / 3) - 1 / r
    return 4 * PI * r * r * n * 2 * r0 * t * (e if what else 1)


N_tf = quad(coulomb, 0, 1, args=(0,), epsabs=1e-9)[0]
E_tf_c = quad(coulomb, 0, 1, args=(1,), epsabs=1e-9)[0]
assert abs(N_tf / N_shells - 1) < 1e-7
assert abs(E_tf_c / -(1.5 * N_shells) ** (1 / 3) - 1) < 1e-7
scott = E_shells - E_tf_c
assert abs(scott - 0.5) < 0.01

# ---------- radial exchange-only local-density Kohn-Sham atoms ----------
NG, RMAX, ALPHA = 120, 40.0, 0.5
xg = np.concatenate([[-1], np.sort(roots_jacobi(NG - 1, 1, 1)[0]), [1]])
PN = eval_legendre(NG, xg)
wg = 2 / (NG * (NG + 1) * PN ** 2)
gap = xg[:, None] - xg[None, :] + np.eye(NG + 1)
D = PN[:, None] / PN[None, :] / gap
np.fill_diagonal(D, 0)
D[0, 0], D[-1, -1] = -NG * (NG + 1) / 4, NG * (NG + 1) / 4
beta = 2 * ALPHA / RMAX
rg = ALPHA * (1 + xg) / (1 - xg + beta)
jac = ALPHA * (2 + beta) / (1 - xg + beta) ** 2
W = (wg * jac)[1:-1]
r = rg[1:-1]
TK = 0.5 * (D.T * (wg / jac)) @ D
TK = TK[1:-1, 1:-1] / np.sqrt(np.outer(W, W))
POISSON = np.linalg.inv(2 * TK)
FILL = [0, 0, 1, 0, 1, 0, 2, 1, 0, 2, 1, 0, 3, 2, 1, 0]  # l in filling order


def ks_atom(Z, N):
    occ, left = {}, N
    for l in FILL:
        if left > 0:
            occ.setdefault(l, []).append(min(left, 4 * l + 2))
            left -= occ[l][-1]
    assert left <= 0
    f = np.minimum(Z * (1 - phi(r * Z ** (1 / 3) / B_HAT)), N - 1)
    fs, res = [], []
    for _ in range(150):
        charge, bands = np.zeros_like(r), 0.0
        for l, o in occ.items():
            H = TK + np.diag(l * (l + 1) / (2 * r * r) + (f - Z) / r)
            e, c = eigh(H, subset_by_index=[0, len(o) - 1])
            bands += np.dot(o, e)
            charge += c ** 2 @ np.array(o, float)
        n = charge / (4 * PI * r * r * W)
        U = POISSON @ (charge / (np.sqrt(W) * r)) / np.sqrt(W) + N * r / RMAX
        vx = -(3 * n / PI) ** (1 / 3)
        d = U + r * vx - f
        E = bands + np.sum(charge * ((0.5 * U - f) / r + 0.75 * vx))
        if np.max(abs(d)) < 1e-6:
            return E
        fs, res = (fs + [f])[-6:], (res + [d])[-6:]
        f = f + 0.4 * d
        if len(fs) > 1:
            dF, dR = np.diff(fs, axis=0).T, np.diff(res, axis=0).T
            f = f - (dF + 0.4 * dR) @ np.linalg.lstsq(dR, d, rcond=1e-10)[0]
    raise AssertionError('atom not converged')


names = ['Ne', 'Mg', 'Ar', 'Ca', 'Kr', 'Sr', 'Xe', 'Ba', 'Rn', 'Ra']
charges = np.array([10, 12, 18, 20, 36, 38, 54, 56, 86, 88])
E_ks = np.array([ks_atom(int(z), int(z)) for z in charges])
I_ks = np.array([ks_atom(int(z), int(z) - 1) for z in charges]) - E_ks
E_tf = -e0 * charges ** (7 / 3)
I_tf = np.array([tf_ionisation(z, 1) for z in charges])
rel = E_tf / E_ks - 1
err = E_ks - E_tf
rest = (err - charges ** 2 / 2) / charges ** (5 / 3)
assert np.all(np.diff(rel[::2]) < 0) and np.all(np.diff(rel[1::2]) < 0)
assert np.all(np.diff(err) > 0)
assert np.all((rest > -0.33) & (rest < -0.20))
assert np.all(I_ks[::2] / I_ks[1::2] > 1.5)
assert np.all(abs(I_tf[::2] / I_tf[1::2] - 1) < 0.05)
assert I_ks.max() < 1.5 and I_ks[-1] < I_ks[1]

# removing half of all electrons: an energy of order Z^(7/3)
half = []
for z in (20, 36, 72):
    half.append((z, ks_atom(z, z // 2) - ks_atom(z, z), tf_ionisation(z, z / 2)))
assert abs(half[-1][2] / half[-1][1] - 1) < 0.1

# ---------- Gaussian-basis checks: neon atom, and a real bond in N2 ----------
basis = gto.expand_etbs([[0, 18, 0.1, 2.2], [1, 11, 0.08, 2.3]])
neon = gto.M(atom='Ne 0 0 0', basis={'Ne': basis}, verbose=0)
mf = dft.RKS(neon)
mf.xc = 'lda,'
E_ne = mf.kernel()
assert mf.converged and abs(E_ne - E_ks[0]) < 2e-3
R_N2 = 2.1
mol = gto.M(atom=f'N 0 0 0; N 0 0 {R_N2}', unit='Bohr', basis='def2-tzvp', verbose=0)
atom = gto.M(atom='N 0 0 0', basis='def2-tzvp', spin=3, verbose=0)
m2, m1 = dft.RKS(mol), dft.UKS(atom)
m2.xc = m1.xc = 'lda,'
bind = 2 * m1.kernel() - m2.kernel()
assert m1.converged and m2.converged and bind > 0.1


# ---------- two equal TF atoms in prolate spheroidal coordinates ----------
def tf_pair(Z, R, n):
    """Interaction energy, trial-density upper bound, midplane force."""
    a, nm = R / 2, 3 * n
    hm, hn = 5.5 / nm, PI / 2 / n
    m, t = (np.arange(nm) + 0.5) * hm, (np.arange(n) + 0.5) * hn
    sm, st = np.sinh(m), np.sin(t)
    vol = 4 * PI * a ** 3 * np.outer(sm, st) * (sm[:, None] ** 2 + st ** 2) * hm * hn
    rA = a * (np.cosh(m)[:, None] - np.cos(t))
    rB = a * (np.cosh(m)[:, None] + np.cos(t))
    b = B_HAT * Z ** (-1 / 3)
    pA, pB = Z * phi(rA / b) / rA, Z * phi(rB / b) / rB
    nA, nB = KAPPA * pA ** 1.5, KAPPA * pB ** 1.5
    pR = Z * float(phi(np.array([R / b]))[0]) / R
    idx = np.arange(nm * n).reshape(nm, n)
    cm = 4 * PI * a * np.outer(np.sinh(np.arange(1, nm + 1) * hm), st) * hn / hm
    ct = 4 * PI * a * np.outer(sm, np.sin(np.arange(1, n) * hn)) * hm / hn
    i1 = np.concatenate([idx[:-1].ravel(), idx[:, :-1].ravel()])
    i2 = np.concatenate([idx[1:].ravel(), idx[:, 1:].ravel()])
    cc = np.concatenate([cm[:-1].ravel(), ct.ravel()])
    size = nm * n
    diag = np.bincount(i1, cc, size) + np.bincount(i2, cc, size)
    diag[idx[-1]] += 2 * cm[-1]
    off = sparse.coo_matrix((cc, (i1, i2)), shape=(size, size))
    L = (sparse.diags(diag) - off - off.T).tocsc()
    p0, n0, V = (pA + pB).ravel(), (nA + nB).ravel(), vol.ravel()
    w = np.zeros(size)
    for _ in range(40):
        p = np.maximum(p0 - w, 0)
        F = L @ w / (4 * PI) + V * (n0 - KAPPA * p ** 1.5)
        J = (L / (4 * PI) + sparse.diags(1.5 * KAPPA * np.sqrt(p) * V)).tocsc()
        step = spsolve(J, -F, permc_spec='MMD_AT_PLUS_A')
        w = w + step
        if np.max(abs(step)) < 1e-9:
            break
    else:
        raise AssertionError('TF pair not converged')
    assert w.min() > -1e-8            # pair potential <= sum of atomic ones
    w2 = w.reshape(nm, n)
    p = pA + pB - w2
    cross = 0.5 * (pA * nB + pB * nA)
    near = 0.5 * (nA + nB) * pR       # integrates to Z * potential of B at A
    dual = (-0.4 * KAPPA * (p ** 2.5 - pA ** 2.5 - pB ** 2.5)
            + cross + near - w2 * (nA + nB))
    energy = np.sum(vol * dual) - w @ (L @ w) / (8 * PI)
    kin = 0.6 * KAPPA ** (-2 / 3) * ((nA + nB) ** (5 / 3) - nA ** (5 / 3) - nB ** (5 / 3))
    upper = np.sum(vol * (kin + near - cross))
    mid = (9 * p[:, -1] - p[:, -2]) / 8
    slope = np.gradient(mid, m) / (a * np.cosh(m))
    area = 2 * PI * a * a * sm * np.cosh(m) * hm
    force = np.sum(area * (0.4 * KAPPA * mid ** 2.5 + slope ** 2 / (8 * PI)))
    return np.array([energy, upper, force])


def pair(Z, R):
    return (4 * tf_pair(Z, R, 48) - tf_pair(Z, R, 24)) / 3


R_pair = 4.0
Z_pair = [10, 40, 160]
pairs = [pair(z, R_pair) for z in Z_pair]
nitrogen = pair(7, R_N2)
for res in pairs + [nitrogen]:
    assert 0 < res[0] < res[1] and res[2] > 0
force_fd = (pair(10, R_pair - 0.05)[0] - pair(10, R_pair + 0.05)[0]) / 0.1
assert abs(force_fd / pairs[0][2] - 1) < 0.02
growth = [pairs[1][0] / pairs[0][0], pairs[2][0] / pairs[1][0]]
assert growth[1] < growth[0] < 6 < 4 ** (7 / 3)

# ---------- output ----------
print(f'TF initial slope phi\'(0) = {slope_n:.6f} (dimensionless)')
print(f'TF length factor b Z^(1/3) = {B_HAT:.6f} bohr')
print(f'TF energy coefficient e0 = {e0:.6f} Eh')
print(f'weak-ion constant c_star = {c_star:.4f} (dimensionless)')
print(f'approach exponent: computed {approach:.4f}, predicted {p_decay:.4f}')
print(f'independent electrons, Z=1, {M} shells: N = {N_shells}')
print(f'  shell sum {E_shells:.4f} Eh, TF {E_tf_c:.4f} Eh, difference {scott:.4f} Eh')
print('TF first ionisation energy:')
for z, i in zip(Z_list, I_list):
    print(f'  Z = {z:.0e}: {i:.4f} Eh')
print(f'  limit Z -> infinity: {I_limit:.4f} Eh = {I_limit * EV:.3f} eV')
print('Atoms: E_KS/Eh, E_TF/Eh, error E_KS-E_TF/Eh, TF excess/%')
for s, z, e, t, d, x in zip(names, charges, E_ks, E_tf, err, rel):
    print(f'  {s} Z={z}: {e:.3f}, {t:.3f}, {d:.3f}, {100 * x:.2f}')
print('Atoms: (error - Z^2/2)/Z^(5/3) in Eh, I_KS/Eh, I_TF/Eh')
for s, x, i, t in zip(names, rest, I_ks, I_tf):
    print(f'  {s}: {x:.4f}, {i:.4f}, {t:.4f}')
print('Removal of half the electrons: KS/Eh, TF/Eh, TF error/%')
for z, a, t in half:
    print(f'  Z={z}: {a:.2f}, {t:.2f}, {100 * (t / a - 1):.2f}')
print(f'Ne check: Gaussian basis {E_ne:.4f} Eh, radial {E_ks[0]:.4f} Eh')
print(f'Two TF atoms at R = {R_pair} bohr: interaction/Eh, upper bound/Eh')
for z, res in zip(Z_pair, pairs):
    print(f'  Z={z}: {res[0]:.4f}, {res[1]:.4f}')
print(f'  growth per fourfold Z: {growth[0]:.3f}, {growth[1]:.3f};'
      f' Z^(7/3) would give {4 ** (7 / 3):.2f}')
print(f'  Z=10 force: midplane {pairs[0][2]:.5f}, -dE/dR {force_fd:.5f} Eh/bohr')
print(f'N2 at {R_N2} bohr: TF interaction +{nitrogen[0]:.4f} Eh (repulsive)')
print(f'  KS binding energy {bind:.4f} Eh = {bind * EV:.2f} eV')
print('done: every assertion held')
```

Printed output:

```
TF initial slope phi'(0) = -1.588071 (dimensionless)
TF length factor b Z^(1/3) = 0.885341 bohr
TF energy coefficient e0 = 0.768745 Eh
weak-ion constant c_star = 1071.2147 (dimensionless)
approach exponent: computed -0.7719, predicted -0.7720
independent electrons, Z=1, 20 shells: N = 5740
  shell sum -20.0000 Eh, TF -20.4959 Eh, difference 0.4959 Eh
TF first ionisation energy:
  Z = 1e+01: 0.0869 Eh
  Z = 1e+02: 0.0632 Eh
  Z = 1e+03: 0.0550 Eh
  Z = 1e+06: 0.0485 Eh
  Z = 1e+09: 0.0475 Eh
  limit Z -> infinity: 0.0473 Eh = 1.287 eV
Atoms: E_KS/Eh, E_TF/Eh, error E_KS-E_TF/Eh, TF excess/%
  Ne Z=10: -127.491, -165.621, 38.130, 29.91
  Mg Z=12: -198.249, -253.438, 55.189, 27.84
  Ar Z=18: -524.517, -652.757, 128.240, 24.45
  Ca Z=20: -674.160, -834.678, 160.518, 23.81
  Kr Z=36: -2746.866, -3289.689, 542.823, 19.76
  Sr Z=38: -3125.998, -3732.021, 606.023, 19.39
  Xe Z=54: -7223.657, -8472.947, 1249.290, 17.29
  Ba Z=56: -7874.734, -9223.330, 1348.596, 17.13
  Rn Z=86: -21852.321, -25096.438, 3244.117, 14.85
  Ra Z=88: -23079.471, -26479.429, 3399.958, 14.73
Atoms: (error - Z^2/2)/Z^(5/3) in Eh, I_KS/Eh, I_TF/Eh
  Ne: -0.2557, 0.7747, 0.0869
  Mg: -0.2673, 0.2609, 0.0837
  Ar: -0.2731, 0.5434, 0.0777
  Ca: -0.2679, 0.2046, 0.0764
  Kr: -0.2680, 0.4825, 0.0703
  Sr: -0.2700, 0.1886, 0.0698
  Xe: -0.2705, 0.4212, 0.0671
  Ba: -0.2677, 0.1677, 0.0668
  Rn: -0.2709, 0.3943, 0.0641
  Ra: -0.2711, 0.1591, 0.0639
Removal of half the electrons: KS/Eh, TF/Eh, TF error/%
  Z=20: 36.27, 34.35, -5.31
  Z=36: 174.42, 135.36, -22.39
  Z=72: 750.15, 682.19, -9.06
Ne check: Gaussian basis -127.4904 Eh, radial -127.4907 Eh
Two TF atoms at R = 4.0 bohr: interaction/Eh, upper bound/Eh
  Z=10: 0.1394, 0.1457
  Z=40: 0.4974, 0.5196
  Z=160: 1.3956, 1.4565
  growth per fourfold Z: 3.569, 2.806; Z^(7/3) would give 25.40
  Z=10 force: midplane 0.13858, -dE/dR 0.13867 Eh/bohr
N2 at 2.1 bohr: TF interaction +0.9025 Eh (repulsive)
  KS binding energy 0.3366 Eh = 9.16 eV
done: every assertion held
```
